# Effective subthreshold threshold of a long channel with halos: test program

```python
# Result under test: the subthreshold threshold V_eff of a MOS channel made of
# segments in series obeys
#   sum_i f_i (mu0/mu_i) exp[(VT_i - V_eff)/(n_i phi_t)] = 1,
# and for equal mobilities and common n
#   V_eff = n phi_t ln sum_i f_i exp[VT_i/(n phi_t)].
# f_i: length fraction; VT_i: gate-source voltage of segment i at sheet charge Q*;
# n_i: slope factor; phi_t = kT/q. The numerical side solves Poisson-Boltzmann
# electrostatics with mobile charge and current continuity. SI units inside.
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0, hbar, h, m_e, pi
from scipy.optimize import brentq
from scipy.linalg import solve_banded

EPS_SI, EPS_OX = 11.7 * epsilon_0, 3.9 * epsilon_0
T_OX = 2.5e-9
C_OX = EPS_OX / T_OX
E_GAP = 1.12                      # eV, rounded silicon value
NI_300 = 1e16                     # m^-3, rounded silicon value
MU = 0.03                         # m^2/Vs
I_CRIT = 1e-9                     # A per square
L_TOTAL, L_HALO = 1000e-9, 80e-9  # L_HALO is one of two equal halos
N_BODY, N_HALO = 5e23, 1e24       # m^-3
T0 = 300.0
DEPTH_X, DEPTH_W = np.polynomial.legendre.leggauss(40)
CHAN_X, CHAN_W = np.polynomial.legendre.leggauss(8)


def thermal(T):
    return kB * T / q


def bulk(N, T):
    pt = thermal(T)
    ni = NI_300 * (T / 300)**1.5 * np.exp(
        -E_GAP * q / (2 * kB) * (1 / T - 1 / 300))
    phi_f = pt * np.log(N / ni)
    return pt, phi_f, -(E_GAP / 2 + phi_f)   # n+ polysilicon gate


def poisson_bracket(psi, v, phi_f, pt):
    return (psi - pt + pt * np.exp(-psi / pt)
            + pt * np.exp((psi - 2 * phi_f - v) / pt))


def surface_potential(v_gb, v, N, T=T0):
    v_gb, v, N = np.broadcast_arrays(v_gb, v, N)
    pt, phi_f, v_fb = bulk(N, T)
    lo, hi = np.full(N.shape, 2 * pt), np.full(N.shape, 3.0)
    gamma = np.sqrt(2 * q * EPS_SI * N) / C_OX
    for _ in range(46):
        mid = (lo + hi) / 2
        excess = (v_fb + mid + gamma * np.sqrt(
            poisson_bracket(mid, v, phi_f, pt)) - v_gb)
        lo, hi = np.where(excess < 0, mid, lo), np.where(excess < 0, hi, mid)
    return (lo + hi) / 2


def sheet_charge(v_gs, v_c, N, v_sb=0.0, T=T0):
    """Electron charge by quadrature through the depletion layer."""
    v = np.asarray(v_c) + v_sb
    N = np.asarray(N)
    psi_s = surface_potential(v_gs + v_sb, v, N, T)
    pt, phi_f, _ = bulk(N, T)
    bottom = np.maximum(psi_s - 22 * pt, 2 * pt)
    half = (psi_s - bottom) / 2
    psi = bottom[..., None] + half[..., None] * (1 + DEPTH_X)
    N3, f3, v3 = N[..., None], phi_f[..., None], v[..., None]
    field = np.sqrt(2 * q * N3 / EPS_SI * poisson_bracket(psi, v3, f3, pt))
    density = N3 * np.exp((psi - 2 * f3 - v3) / pt)
    return half * np.sum(DEPTH_W * q * density / field, axis=-1)


def series_charge(v_gs, v_ds, lengths, dopings, v_sb=0.0, T=T0, mob=None):
    """Current divided by mu0 W phi_t (1-exp(-VDS/phi_t))/L."""
    lengths, dopings = np.array(lengths, float), np.array(dopings, float)
    mob = np.ones(len(lengths)) if mob is None else np.array(mob)
    pt, u_d = thermal(T), np.exp(-v_ds / thermal(T))
    edges = 1 - (1 - u_d) * np.r_[0, np.cumsum(lengths)] / lengths.sum()
    edges[-1] = u_d
    for _ in range(40):
        a, b = edges[:-1, None], edges[1:, None]
        u = (a + b) / 2 + (b - a) / 2 * CHAN_X
        N = np.broadcast_to(dopings[:, None], u.shape)
        K = sheet_charge(v_gs, -pt * np.log(u), N, v_sb, T) / u
        resistance = lengths / (mob * np.sum(CHAN_W * K, axis=1) / 2)
        new = 1 - (1 - u_d) * np.r_[0, np.cumsum(resistance)] / resistance.sum()
        new[-1] = u_d
        change = np.max(np.abs(new - edges))
        edges = new
        if change < 1e-11:
            break
    return lengths.sum() / resistance.sum()


def segment_threshold(N, q_star, v_sb=0.0, T=T0):
    return brentq(lambda v: np.log(float(sheet_charge(v, 0.0, N, v_sb, T))
                                   / q_star), -0.5, 0.8, xtol=1e-10)


def series_threshold(lengths, dopings, q_star, v_ds=0.05, v_sb=0.0,
                     T=T0, mob=None):
    return brentq(lambda v: np.log(series_charge(
        v, v_ds, lengths, dopings, v_sb, T, mob) / q_star),
        -0.5, 0.8, xtol=1e-9)


def depletion_state(v_gs, N, v_sb=0.0, T=T0):
    """Closed depletion formulas: electron charge, slope factor, bulk charge."""
    pt, phi_f, v_fb = bulk(N, T)
    gamma = np.sqrt(2 * q * EPS_SI * N) / C_OX
    s = -gamma / 2 + np.sqrt(gamma**2 / 4 + v_gs + v_sb - v_fb - pt)
    qd = gamma * C_OX * s
    cd = q * EPS_SI * N / qd
    charge = cd * pt * np.exp((s**2 + pt - 2 * phi_f - v_sb) / pt)
    return charge, (1 + cd / C_OX) / (1 - pt / (2 * s**2)), qd


def implicit_threshold(f, vt, n, T=T0):
    return brentq(lambda v: np.log(np.sum(
        f * np.exp((vt - v) / (n * thermal(T))))), vt.min() - .2, vt.max() + .2)


def common_threshold(f, vt, n, T=T0):
    scale = n * thermal(T)
    return scale * np.log(np.sum(f * np.exp(vt / scale)))


pt = thermal(T0)
N_PAIR = np.array([N_BODY, N_HALO])
q_star = I_CRIT / (MU * pt)
q_test = q_star / 100             # deep subthreshold for the general tests

# Depletion charge and slope against depth quadrature and finite differences.
# Charge tolerance: neglected relative order phi_t/(2 psi), about two percent.
for N in (3e23, N_BODY, N_HALO, 2e24):
    v = segment_threshold(N, q_test)
    charge, n, _ = depletion_state(v, N)
    assert abs(charge / q_test - 1) < 0.035
    step = 0.002
    slope = np.log(sheet_charge(v + step, 0.0, N)
                   / sheet_charge(v - step, 0.0, N)) / (2 * step)
    assert abs(n * pt * slope - 1) < 0.004

# Series law, gate slope and body coefficient for very different halo shares.
vt_test = np.array([segment_threshold(N, q_test) for N in N_PAIR])
n_test = np.array([depletion_state(v, N)[1] for v, N in zip(vt_test, N_PAIR)])
for fh in (0.01, 0.05, 0.16, 0.5):
    f = np.array([1 - fh, fh])
    lengths, dopings = [fh / 2, 1 - fh, fh / 2], [N_HALO, N_BODY, N_HALO]
    v = series_threshold(lengths, dopings, q_test)
    assert abs(v - implicit_threshold(f, vt_test, n_test)) < 1e-3
    assert abs(v - common_threshold(f, vt_test, n_test[1])) < 3e-3
    assert v > f @ vt_test
    local_q, local_n, _ = depletion_state(v, N_PAIR)
    share = f / local_q / np.sum(f / local_q)
    n_mix = 1 / np.sum(share / local_n)
    d = 0.01
    body_coeff = (series_threshold(lengths, dopings, q_test, v_sb=d)
                  - series_threshold(lengths, dopings, q_test, v_sb=-d)) / (2*d)
    log_slope = np.log(series_charge(v + d/4, .05, lengths, dopings)
                       / series_charge(v - d/4, .05, lengths, dopings)) / (d/2)
    assert abs(body_coeff - (n_mix - 1)) < 0.004
    assert abs(1 / (pt * log_slope) - n_mix) < 0.004

# Segment order and drain bias do not change the deep-subthreshold result.
orders = [([.16, .84], [N_HALO, N_BODY]), ([.84, .16], [N_BODY, N_HALO]),
          ([.08, .84, .08], [N_HALO, N_BODY, N_HALO])]
order_v = [series_threshold(a, b, q_test, v_ds=vd)
           for a, b in orders for vd in (0.05, 1.0)]
assert np.ptp(order_v) < 2e-4

# Worked example.
fh = 2 * L_HALO / L_TOTAL
f = np.array([1 - fh, fh])
lengths = [L_HALO, L_TOTAL - 2 * L_HALO, L_HALO]
dopings = [N_HALO, N_BODY, N_HALO]
vt = np.array([segment_threshold(N, q_star) for N in N_PAIR])
n_seg = np.array([depletion_state(v, N)[1] for v, N in zip(vt, N_PAIR)])
v_common = common_threshold(f, vt, n_seg[1])
v_implicit = implicit_threshold(f, vt, n_seg)
v_full = series_threshold(lengths, dopings, q_star)
v_mean = f @ vt
N_mean = f @ N_PAIR
v_doping = segment_threshold(N_mean, q_star)
assert abs(v_full - v_implicit) < 1e-3 and abs(v_full - v_common) < 3e-3
assert v_full - v_mean > 0.02 and v_full - v_doping > 0.02
terms = f * np.exp((vt - v_implicit) / (n_seg * pt))
n_eff = 1 / np.sum(terms / n_seg)

# Convexity in doping, needed for the comparison with the average doping.
N_grid = np.linspace(1e23, 2e24, 20)
vt_grid = np.array([segment_threshold(N, q_star) for N in N_grid])
assert np.all(np.diff(np.exp(vt_grid / (n_seg[1] * pt)), 2) > 0)

# Current at zero gate bias: series channel against uniform average doping.
i_series = MU * pt * series_charge(0.0, 1.0, lengths, dopings)
i_uniform = MU * pt * series_charge(0.0, 1.0, [L_TOTAL], [N_mean])

# Body bias.
VSB = 0.5
vt_b = np.array([segment_threshold(N, q_star, VSB) for N in N_PAIR])
n_b = np.array([depletion_state(v, N, VSB)[1] for v, N in zip(vt_b, N_PAIR)])
vb_formula = implicit_threshold(f, vt_b, n_b)
vb_full = series_threshold(lengths, dopings, q_star, v_sb=VSB)
assert abs(vb_formula - vb_full) < 1e-3

# Length dependence and equal-resistance body length.
length_results = []
for length in (300e-9, 3000e-9, 10000e-9):
    ff = np.array([1 - 2 * L_HALO / length, 2 * L_HALO / length])
    formula = implicit_threshold(ff, vt, n_seg)
    full = series_threshold([L_HALO, length - 2*L_HALO, L_HALO],
                            dopings, q_star)
    assert abs(formula - full) < 1.5e-3
    length_results.append((length, formula))
body_equal = 2 * L_HALO * np.exp((vt[1] - vt[0]) / (n_seg[1] * pt))
v_equal = series_threshold([L_HALO, body_equal, L_HALO], dopings, q_star)
r_equal = np.array([body_equal, 2 * L_HALO]) / np.array(
    [float(sheet_charge(v_equal, 0.0, N)) for N in N_PAIR])
assert abs(r_equal[1] / r_equal.sum() - 0.5) < 0.05

# Neglected lateral coupling: lambda^2 phi'' = phi - phi_long(x), one lambda.
qd = depletion_state(v_full, N_PAIR)[2]
depletion_width = qd / (q * N_PAIR)
lateral_length = np.sqrt(EPS_SI * T_OX * depletion_width[1] / EPS_OX)
x = np.linspace(0, L_TOTAL, 2001)
in_halo = (x < L_HALO) | (x > L_TOTAL - L_HALO)
phi_pair = surface_potential(v_full, 0.0, N_PAIR) - bulk(N_PAIR, T0)[1]
phi_long = np.where(in_halo, phi_pair[1], phi_pair[0])
surface_field = np.where(in_halo, qd[1], qd[0]) / EPS_SI


def lateral_shift(v_ds):
    c = (lateral_length / (x[1] - x[0]))**2
    band = np.zeros((3, len(x)))
    band[0, 2:] = -c
    band[1, 1:-1] = 1 + 2 * c
    band[2, :-2] = -c
    band[1, 0] = band[1, -1] = 1
    rhs = phi_long.copy()
    rhs[0], rhs[-1] = E_GAP / 2, E_GAP / 2 + v_ds
    phi = solve_banded((1, 1), band, rhs)
    smooth = np.trapezoid(surface_field * np.exp(-phi / pt), x) \
        if hasattr(np, "trapezoid") else \
        np.trapz(surface_field * np.exp(-phi / pt), x)
    sharp = np.sum(np.array([L_TOTAL - 2*L_HALO, 2*L_HALO])
                   * qd / EPS_SI * np.exp(-phi_pair / pt))
    return n_eff * pt * np.log(smooth / sharp)


lateral_low, lateral_high = lateral_shift(0.05), lateral_shift(1.0)
assert lateral_high < lateral_low < 0


def quantum_potential_shift(field):
    """Triangular-well shift for silicon (100), using both valley ladders."""
    level = np.arange(1, 2001)
    zero = (3 * pi * (4 * level - 1) / 8)**(2 / 3)
    ml, mtr = 0.916 * m_e, 0.19 * m_e
    density = 0
    for valleys, mz, md in ((2, ml, mtr), (4, mtr, np.sqrt(ml * mtr))):
        energy = (hbar**2 / (2 * mz))**(1/3) * (q * field)**(2/3) * zero
        density += valleys * md * kB * T0 / (pi * hbar**2) * np.sum(
            np.exp(-energy / (kB * T0)))
    mean_mass = (ml * mtr**2)**(1 / 3)
    nc = 12 * (2 * pi * mean_mass * kB * T0 / h**2)**1.5
    return pt * np.log(nc * kB * T0 / (q * field) / density)


assert abs(quantum_potential_shift(1e5) / pt) < 0.02  # classical limit
quantum = n_seg * np.array([quantum_potential_shift(a / EPS_SI) for a in qd])
quantum_eff = implicit_threshold(f, vt + quantum, n_seg) - v_implicit
N_POLY = 1e26
poly = qd**2 / (2 * q * EPS_SI * N_POLY)
mobility_ratio = 0.8
v_mob = implicit_threshold(f / np.array([1, mobility_ratio]), vt, n_seg)
v_mob_full = series_threshold(lengths, dopings, q_star,
                              mob=[mobility_ratio, 1, mobility_ratio])
assert abs(v_mob - v_mob_full) < 1e-3
NV_ROUGH = 3e25
degeneracy = pt * N_HALO / (2**1.5 * NV_ROUGH)

# Direct-gap formula for drain-halo band-to-band tunnelling. The assumed mass
# m_tun enters the exponent; the lighter reduced mass of silicon, or fits for
# phonon-assisted tunnelling, give currents orders of magnitude larger.
v_junction = E_GAP / 2 + bulk(N_HALO, T0)[1] + 1.0
junction_field = np.sqrt(2 * q * N_HALO * v_junction / EPS_SI)
m_tun, gap = 0.2 * m_e, E_GAP * q
j_tun = (np.sqrt(2*m_tun) * q**3 * junction_field * v_junction
         / (4 * pi**3 * hbar**2 * np.sqrt(gap))
         * np.exp(-4*np.sqrt(2*m_tun)*gap**1.5/(3*q*hbar*junction_field)))
i_tun = j_tun * 50e-9 * 1e-6

# Operation at higher temperature, same current criterion and mobility.
T_HOT = 358.0
q_hot = I_CRIT / (MU * thermal(T_HOT))
vt_hot = np.array([segment_threshold(N, q_hot, T=T_HOT) for N in N_PAIR])
n_hot = np.array([depletion_state(v, N, T=T_HOT)[1]
                  for v, N in zip(vt_hot, N_PAIR)])
v_hot = implicit_threshold(f, vt_hot, n_hot, T_HOT)
assert abs(v_hot - series_threshold(lengths, dopings, q_hot, T=T_HOT)) < 1.5e-3


def show(label, value, unit, form=".1f"):
    print(f"{label}: {value:{form}} {unit}")


show("temperature", T0, "K")
show("thermal voltage", pt * 1e3, "mV", ".2f")
show("oxide thickness", T_OX * 1e9, "nm")
show("channel length", L_TOTAL * 1e9, "nm")
show("length of each halo", L_HALO * 1e9, "nm")
show("body and halo doping", N_BODY * 1e-6, f"and {N_HALO*1e-6:.1e} cm^-3", ".1e")
show("silicon gap", E_GAP, f"eV; intrinsic density {NI_300*1e-6:.1e} cm^-3", ".2f")
show("mobility", MU * 1e4, "cm^2/Vs")
show("criterion current times L/W", I_CRIT * 1e9, "nA")
show("criterion sheet charge", q_star * 1e2, "uC/cm^2", ".3e")
show("oxide capacitance", C_OX * 1e2, "uF/cm^2", ".3f")
show("body threshold", vt[0] * 1e3, "mV")
show("halo threshold", vt[1] * 1e3, "mV")
show("body slope factor", n_seg[0], "(dimensionless)", ".4f")
show("halo slope factor", n_seg[1], "(dimensionless)", ".4f")
show("halo length fraction", fh, "(dimensionless)", ".3f")
show("body resistance share", terms[0], "(dimensionless)", ".4f")
show("halo resistance share", terms[1], "(dimensionless)", ".4f")
show("V_eff, common halo n", v_common * 1e3, "mV", ".2f")
show("V_eff, separate n", v_implicit * 1e3, "mV", ".2f")
show("V_eff, full numerical series", v_full * 1e3, "mV", ".2f")
show("length-average threshold", v_mean * 1e3, "mV")
show("average doping", N_mean * 1e-6, "cm^-3", ".2e")
show("threshold of average doping", v_doping * 1e3, "mV")
show("effective slope factor", n_eff, "(dimensionless)", ".4f")
show("zero-gate current times L/W, series", i_series * 1e12, "pA", ".3f")
show("zero-gate current times L/W, average doping", i_uniform * 1e12, "pA", ".3f")
show("average-doping current / series current", i_uniform/i_series, "", ".2f")
show("source-body bias", VSB, "V")
show("body, halo thresholds at that bias", vt_b[0]*1e3, f"and {vt_b[1]*1e3:.1f} mV")
show("V_eff at that bias, formula", vb_formula * 1e3, "mV", ".2f")
show("V_eff at that bias, full", vb_full * 1e3, "mV", ".2f")
for length, value in length_results:
    show(f"V_eff for L = {length*1e9:.0f} nm", value * 1e3, "mV")
show("body length for equal resistances", body_equal * 1e9, "nm", ".0f")
show("lateral electrostatic length", lateral_length * 1e9, "nm")
show("lateral shift at VDS 0.05 V", lateral_low * 1e3, "mV")
show("lateral shift at VDS 1 V", lateral_high * 1e3, "mV")
show("quantum shift, body and halo", quantum[0]*1e3, f"and {quantum[1]*1e3:.1f} mV")
show("quantum shift of V_eff", quantum_eff * 1e3, "mV")
show("assumed gate doping", N_POLY * 1e-6, "cm^-3", ".1e")
show("full-depletion gate drop (too low, bending is below phi_t), body and halo", poly[0]*1e3, f"and {poly[1]*1e3:.1f} mV")
show("assumed halo/body mobility", mobility_ratio, "(dimensionless)", ".2f")
show("mobility shift of V_eff", (v_mob - v_implicit) * 1e3, "mV")
show("rough hole-degeneracy potential", degeneracy * 1e3, "mV", ".2f")
show("drain-halo peak field at VDS 1 V", junction_field * 1e-8, "MV/cm", ".2f")
show("junction tunnelling with assumed mass (low by orders of magnitude), 1 um width", i_tun, "A", ".1e")
show("criterion current, 1 um width", I_CRIT * 1e-6 / L_TOTAL, "A", ".1e")
show("higher operating temperature", T_HOT, "K")
show("body, halo thresholds when hot", vt_hot[0]*1e3, f"and {vt_hot[1]*1e3:.1f} mV")
show("V_eff when hot", v_hot * 1e3, "mV")
print("checks complete")
```

Output:

```
temperature: 300.0 K
thermal voltage: 25.85 mV
oxide thickness: 2.5 nm
channel length: 1000.0 nm
length of each halo: 80.0 nm
body and halo doping: 5.0e+17 and 1.0e+18 cm^-3
silicon gap: 1.12 eV; intrinsic density 1.0e+10 cm^-3
mobility: 300.0 cm^2/Vs
criterion current times L/W: 1.0 nA
criterion sheet charge: 1.289e-04 uC/cm^2
oxide capacitance: 1.381 uF/cm^2
body threshold: 61.4 mV
halo threshold: 185.9 mV
body slope factor: 1.1851 (dimensionless)
halo slope factor: 1.2502 (dimensionless)
halo length fraction: 0.160 (dimensionless)
body resistance share: 0.0904 (dimensionless)
halo resistance share: 0.9096 (dimensionless)
V_eff, common halo n: 130.04 mV
V_eff, separate n: 129.69 mV
V_eff, full numerical series: 129.44 mV
length-average threshold: 81.3 mV
average doping: 5.80e+17 cm^-3
threshold of average doping: 84.7 mV
effective slope factor: 1.2440 (dimensionless)
zero-gate current times L/W, series: 18.852 pA
zero-gate current times L/W, average doping: 65.935 pA
average-doping current / series current: 3.50 
source-body bias: 0.5 V
body, halo thresholds at that bias: 141.6 and 295.0 mV
V_eff at that bias, formula: 239.43 mV
V_eff at that bias, full: 239.29 mV
V_eff for L = 300 nm: 166.0 mV
V_eff for L = 3000 nm: 100.9 mV
V_eff for L = 10000 nm: 78.7 mV
body length for equal resistances: 7522 nm
lateral electrostatic length: 15.4 nm
lateral shift at VDS 0.05 V: -34.0 mV
lateral shift at VDS 1 V: -42.2 mV
quantum shift, body and halo: 69.0 and 92.3 mV
quantum shift of V_eff: 90.7 mV
assumed gate doping: 1.0e+20 cm^-3
full-depletion gate drop (too low, bending is below phi_t), body and halo: 4.2 and 7.7 mV
assumed halo/body mobility: 0.80 (dimensionless)
mobility shift of V_eff: 6.6 mV
rough hole-degeneracy potential: 0.30 mV
drain-halo peak field at VDS 1 V: 0.79 MV/cm
junction tunnelling with assumed mass (low by orders of magnitude), 1 um width: 5.3e-22 A
criterion current, 1 um width: 1.0e-09 A
higher operating temperature: 358.0 K
body, halo thresholds when hot: -14.6 and 107.1 mV
V_eff when hot: 42.9 mV
checks complete
```
